# Is a nitrogen anneal non-oxidising? Trace oxygen over silicon: a numerical check

```python
# Result under test: at fixed temperature T, diluting O2 from 1 bar to mole
# fraction x at 1 bar total pressure changes the oxygen chemical potential by
#     shift = (1/2) k T ln(x)   per O atom,
# about -0.6 eV for x = 1e-6 and T = 1000 K, which leaves silicon oxidisable.
# Symbols: k Boltzmann constant, p partial pressure, q one-molecule partition
# function, dG formation free energy against pure O2 at 1 bar.
# Energies are in eV unless a name says otherwise.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

mp.mp.dps = 35
k_eV = sc.k / sc.e
BAR = 1.0e5                      # Pa
T = 1000.0                       # K
x = 1.0e-6                       # mole fraction of O2
kT = k_eV * T

# Rough molecular inputs for O2
mass = 32.0 * sc.atomic_mass     # kg
rot_cm, vib_cm = 1.4, 1600.0     # rotational constant, vibration, 1/cm
cm_to_eV = 100.0 * sc.h * sc.c / sc.e

# Rough thermochemical inputs, per formula unit as written
H_ox, S_ox = -9.4, -0.0018       # Si + O2 -> SiO2, eV and eV/K
H_sub, S_sub = 7.2, 0.0034       # Si + SiO2 -> 2 SiO(gas), eV and eV/K
weak_oxide = -0.3                # model oxide, eV per O atom

# Rough transport and film inputs
D = 1.5                          # O2 diffusivity in N2, cm2/s
layer = 1.0                      # stagnant gas layer, cm
anneal = 60.0                    # s
n_oxide = 2.2e22                 # SiO2 units per cm3
gamma = 1.0                      # added interface energy, J/m2


def mu_explicit(pressure_bar, box):
    """Chemical potential per O atom from state sums and F(N+1) - F(N).
    Zero of energy: half an O2 molecule without rotation, at zero point."""
    a = sc.h**2 / (8.0 * mass * box**2 * sc.k * T)
    n = np.arange(1.0, np.sqrt(40.0 / a))
    z_line = np.sum(np.exp(-a * n * n))
    J = np.arange(1, 400, 2)     # only odd levels exist for oxygen-16
    z_rot = np.sum((2*J + 1) * np.exp(-rot_cm*cm_to_eV*J*(J + 1)/kT))
    z_vib = np.sum(np.exp(-vib_cm * cm_to_eV * np.arange(100) / kT))
    ln_q = mp.log(z_line**3 * z_rot * z_vib * 3.0)
    N = mp.mpf(pressure_bar * BAR * box**3 / (sc.k * T))

    def free_energy(count):
        return -kT * (count * ln_q - mp.loggamma(count + 1))

    return float(free_energy(N + 1) - free_energy(N)) / 2.0


# Dilution law and absolute chemical potential
shift = 0.5 * kT * np.log(x)
mu_pure = mu_explicit(1.0, 1.0e-5)
mu_ppm = mu_explicit(x, 1.0e-5)
box_change = mu_ppm - mu_explicit(x, 5.0e-6)
assert abs((mu_ppm - mu_pure) - shift) < 2e-5   # finite number of molecules
assert abs(shift + 0.6) < 0.01
assert abs(box_change) < 1e-4

wavelength = sc.h / np.sqrt(2.0 * np.pi * mass * sc.k * T)


def mu_closed(pressure_bar):
    trans = np.log(pressure_bar * BAR * wavelength**3 / (sc.k * T))
    rot = np.log(kT / (2.0 * rot_cm * cm_to_eV))
    vib = -np.log1p(-np.exp(-vib_cm * cm_to_eV / kT))
    return 0.5 * kT * (trans - rot - vib - np.log(3.0))


assert abs(mu_closed(1.0) - mu_pure) < 1e-4     # classical rotor error
assert abs(mu_closed(x) - mu_ppm) < 1e-4


def vessel_ln_pressure(release_cost):
    """Minimise the free energy of a closed vessel over the gas amount.
    release_cost: free energy to release one molecule at 1 bar, in kT."""
    u = np.arange(-180.0, 0.0, 0.001)           # ln(p / 1 bar)
    return u[np.argmin(np.exp(u) * (u - 1.0 + release_cost))]


def dG_oxide(temp):
    return H_ox - S_ox * temp


rows = []
for temp in (700.0, 1000.0, 1200.0):
    kt = k_eV * temp
    dmu = 0.5 * kt * np.log(x)
    drive_t = dG_oxide(temp) - 2.0 * dmu
    ln_p = dG_oxide(temp) / kt
    assert abs(vessel_ln_pressure(-ln_p) - ln_p) < 0.002
    assert drive_t < 0.0
    rows.append((temp, dmu, drive_t, ln_p / np.log(10.0)))
dG = dG_oxide(T)
drive = dG - 2.0 * shift
p_eq = np.exp(dG / kT)                          # bar
volume_km3 = sc.k * T / (p_eq * BAR) / 1e9

# A weakly bound oxide decomposes in the same gas
p_weak = np.exp(2.0 * weak_oxide / kT)
assert abs(vessel_ln_pressure(-2*weak_oxide/kT) - np.log(p_weak)) < 0.002
assert p_weak > x and weak_oxide > shift

# Supply of oxygen through the stagnant gas layer
conc = x * BAR / (sc.k * T) * 1e-6              # O2 per cm3
flux = D * conc / layer
thickness = flux * anneal / n_oxide * 1e7       # nm
column = conc * layer / n_oxide * 1e7           # nm
points, dt = 400, 0.05
dx = layer / (points + 1)
r = D * dt / dx**2
bands = np.zeros((3, points))
bands[0, 1:] = -r
bands[1] = 1.0 + 2.0 * r
bands[2, :-1] = -r
profile, uptake = np.ones(points), 0.0
for _ in range(int(round(anneal / dt))):
    rhs = profile.copy()
    rhs[-1] += r                                # fresh gas at outer edge
    profile = solve_banded((1, 1), bands, rhs)
    uptake += dt * D * profile[0] / dx          # wall absorbs all oxygen
steady = D * anneal / layer
start_excess = uptake / steady - 1.0
assert abs(start_excess - layer**2 / (3.0 * D * anneal)) < 1e-4
assert start_excess < 0.01

# Volatile SiO: threshold below which no oxide is kept


def threshold(temp, error=0.0):
    g = H_sub + error - S_sub * temp
    return 0.5 * np.exp(-g / (2.0 * k_eV * temp))


p_sio = 2.0 * threshold(T)
cost = (H_sub - S_sub * T) / (2.0 * kT)
assert abs(vessel_ln_pressure(cost) - np.log(p_sio)) < 0.002
assert x > 100.0 * threshold(T)


def crossing(error=0.0):
    return brentq(lambda t: np.log(threshold(t, error) / x), 800, 2000)


T_cross = crossing()
assert abs(T_cross - H_sub / (S_sub - 2*k_eV*np.log(2*x))) < 1e-6
assert threshold(T_cross + 50) > x > threshold(T_cross - 50)
cross_error = crossing(0.1) - T_cross

# Sizes of neglected effects
sigma, well = 3.6e-10, 100.0                   # rough pair potential: m, K


def virial_integrand(s):
    energy = 4.0 * well / T * (s**-12 - s**-6)
    return -2.0 * np.pi * np.expm1(-energy) * s * s


B = sigma**3 * (quad(virial_integrand, 1e-3, 3.0, limit=200)[0]
                + quad(virial_integrand, 3.0, np.inf)[0])
nonideal = 0.5 * B * BAR / sc.e                # eV per O atom
interface = gamma / sc.e / (n_oxide * 1e6 * 1e-9)
assert abs(nonideal) < 1e-3 * abs(shift)
assert interface < 0.1 * abs(drive)

print(f"Temperature: {T:.0f} K; O2 mole fraction: {x:.0e}")
print(f"O2 partial pressure: {x*BAR/sc.torr:.2e} Torr")
print(f"kT: {kT:.5f} eV; ln(x): {np.log(x):.4f}")
print(f"Shift per O atom, formula: {shift:.4f} eV")
print(f"Shift per O atom, state sums: {mu_ppm-mu_pure:.4f} eV")
print(f"Shift per O atom: {shift*sc.e*sc.N_A/1000:.1f} kJ/mol")
print(f"Cost of one decade: {0.5*kT*np.log(10):.4f} eV per O atom")
print(f"Rough O2 rotation, vibration: {rot_cm}, {vib_cm:.0f} 1/cm")
print(f"mu(O), pure O2 1 bar, 0 K scale: {mu_pure:.3f} eV")
print(f"mu(O), 1 ppm O2, 0 K scale: {mu_ppm:.3f} eV")
print(f"Change on doubling box edge: {box_change:.1e} eV")
print(f"Rough SiO2 formation enthalpy: {H_ox:.1f} eV per SiO2")
print(f"Rough SiO2 formation entropy: {S_ox*1000:.1f} meV/K per SiO2")
print(f"SiO2 formation free energy: {dG:.2f} eV per SiO2")
print(f"SiO2 formation free energy: {dG/2:.2f} eV per O atom")
print(f"Driving force in 1 ppm O2: {drive:.2f} eV per SiO2")
print(f"Equilibrium O2 pressure Si/SiO2: {p_eq:.0e} bar")
print(f"Volume holding one O2 at that pressure: {volume_km3:.0e} km3")
for temp, dmu, drive_t, log_p in rows:
    print(f"T={temp:.0f} K: shift {dmu:.3f} eV per O, drive "
          f"{drive_t:.2f} eV per SiO2, log10(p_eq/bar) {log_p:.1f}")
print(f"Model weak oxide: {weak_oxide:.1f} eV per O atom")
print(f"Its equilibrium O2 pressure: {p_weak:.1e} bar")
print(f"Rough O2 diffusivity: {D} cm2/s; gas layer: {layer} cm")
print(f"O2 concentration: {conc:.2e} per cm3")
print(f"O2 supply flux: {flux:.2e} per cm2 per s")
print(f"Rough SiO2 unit density: {n_oxide:.1e} per cm3")
print(f"Largest oxide growth in {anneal:.0f} s: {thickness:.2f} nm")
print(f"Start-up excess over steady supply: {100*start_excess:.2f} %")
print(f"Oxide from sealed 1 cm gas column: {column:.4f} nm")
print(f"Rough SiO reaction enthalpy: {H_sub:.1f} eV per 2 SiO")
print(f"Rough SiO reaction entropy: {S_sub*1000:.1f} meV/K per 2 SiO")
print(f"SiO equilibrium pressure: {p_sio:.1e} bar")
print(f"O2 threshold for keeping oxide: {threshold(T):.1e} bar")
print(f"1 ppm O2 over threshold: factor {x/threshold(T):.0f}")
print(f"Threshold reaches 1 ppm at: {T_cross:.0f} K")
print(f"Its change for +0.1 eV in SiO reaction: {cross_error:.0f} K")
print(f"Rough pair potential: {sigma*1e9:.2f} nm, {well:.0f} K")
print(f"Gas non-ideality: {nonideal:.1e} eV per O atom")
print(f"Rough added interface energy: {gamma:.1f} J/m2")
print(f"Interface term, 1 nm film: {interface:.2f} eV per SiO2")
print(f"p_eq factor for 0.1 eV error: {np.exp(0.1/kT):.1f}")
print("every check passed")
```

Printed output:

```
Temperature: 1000 K; O2 mole fraction: 1e-06
O2 partial pressure: 7.50e-04 Torr
kT: 0.08617 eV; ln(x): -13.8155
Shift per O atom, formula: -0.5953 eV
Shift per O atom, state sums: -0.5953 eV
Shift per O atom: -57.4 kJ/mol
Cost of one decade: 0.0992 eV per O atom
Rough O2 rotation, vibration: 1.4, 1600 1/cm
mu(O), pure O2 1 bar, 0 K scale: -1.100 eV
mu(O), 1 ppm O2, 0 K scale: -1.695 eV
Change on doubling box edge: -4.2e-05 eV
Rough SiO2 formation enthalpy: -9.4 eV per SiO2
Rough SiO2 formation entropy: -1.8 meV/K per SiO2
SiO2 formation free energy: -7.60 eV per SiO2
SiO2 formation free energy: -3.80 eV per O atom
Driving force in 1 ppm O2: -6.41 eV per SiO2
Equilibrium O2 pressure Si/SiO2: 5e-39 bar
Volume holding one O2 at that pressure: 3e+04 km3
T=700 K: shift -0.417 eV per O, drive -7.31 eV per SiO2, log10(p_eq/bar) -58.6
T=1000 K: shift -0.595 eV per O, drive -6.41 eV per SiO2, log10(p_eq/bar) -38.3
T=1200 K: shift -0.714 eV per O, drive -5.81 eV per SiO2, log10(p_eq/bar) -30.4
Model weak oxide: -0.3 eV per O atom
Its equilibrium O2 pressure: 9.5e-04 bar
Rough O2 diffusivity: 1.5 cm2/s; gas layer: 1.0 cm
O2 concentration: 7.24e+12 per cm3
O2 supply flux: 1.09e+13 per cm2 per s
Rough SiO2 unit density: 2.2e+22 per cm3
Largest oxide growth in 60 s: 0.30 nm
Start-up excess over steady supply: 0.37 %
Oxide from sealed 1 cm gas column: 0.0033 nm
Rough SiO reaction enthalpy: 7.2 eV per 2 SiO
Rough SiO reaction entropy: 3.4 meV/K per 2 SiO
SiO equilibrium pressure: 2.7e-10 bar
O2 threshold for keeping oxide: 1.3e-10 bar
1 ppm O2 over threshold: factor 7527
Threshold reaches 1 ppm at: 1272 K
Its change for +0.1 eV in SiO reaction: 18 K
Rough pair potential: 0.36 nm, 100 K
Gas non-ideality: 1.4e-05 eV per O atom
Rough added interface energy: 1.0 J/m2
Interface term, 1 nm film: 0.28 eV per SiO2
p_eq factor for 0.1 eV error: 3.2
every check passed
```
